**Maximum-entropy statistics of grain sections: the laws of Lewis and Lemaître**

A planar section through a polycrystal divides the plane into cells. Two relations between cell statistics follow from a maximum-entropy argument. Lewis's law states that the mean area of cells with n sides is linear in n. Lemaître's law ties the variance of n to the fraction of six-sided cells.

**1. Premises and conventions**

(a) The section is repeated periodically, so that it has no outer border. Each sectioned grain is assumed to appear as one cell. Every cell is a simply connected polygon, and three edges meet at every vertex.

(b) The number of sides n runs from 3 to 9. The fraction of cells with n sides is pₙ, with Σ pₙ = 1. Unless stated otherwise, sums over n cover these seven classes.

(c) Aₙ is the mean area of the n-sided cells, and A₀ is the mean area of all cells. Hence Σ pₙAₙ = A₀. This is the area constraint.

(d) The entropy is S = −Σ pₙ ln pₙ, a pure number, with equal prior weight for each class. The predicted distribution is the one with the largest S under the constraints imposed.

(e) The areas Aₙ follow a rule for which the area constraint never lowers the largest attainable entropy, whatever further linear constraint Σ Kₙpₙ = K is imposed on the distribution. This is a selection principle, and Lewis's law rests on it.

(f) For Lemaître's law, the further constraint is a fixed variance μ₂ = Σ (n − 6)²pₙ, with 0 < μ₂ < 4.

**2. The mean number of sides is six**

Let the periodic section contain F cells, E edges and V vertices. Euler's relation for a periodic plane (a torus) is V − E + F = 0.

Each edge has two ends and each vertex collects three of them, so 3V = 2E. Inserting V = 2E/3 gives F = E/3.

Each edge is a side of two cells, so the total number of sides is 2E. The mean is therefore

⟨n⟩ = Σ n pₙ = 2E/F = 6.

Normalisation and ⟨n⟩ = 6 hold for every section that meets premise (a). Distributions that satisfy both are called admissible below.

**3. What the area constraint can do to the entropy**

Take the admissible distributions that also satisfy Σ Kₙpₙ = K. They form a closed, bounded and convex set. S is strictly concave, so if the set is not empty, it contains one distribution of largest entropy.

Now add the area constraint. It can remove distributions from the set but cannot add any, so the largest entropy stays the same or falls. It stays the same if and only if the original maximiser already satisfies Σ pₙAₙ = A₀.

A quadratic rule shows the cost of a poor choice. Let Aₙ = A₀n²/36. Since ⟨n²⟩ = 36 + μ₂, the mean area would be A₀(1 + μ₂/36). The area constraint then demands μ₂ = 0, which means that all cells are six-sided and S = 0.

**4. Lewis's law**

*A linear rule is sufficient.* Let Aₙ = A₀[1 + λ(n − 6)] with a constant λ. For every admissible distribution,

Σ pₙAₙ = A₀[1 + λ(⟨n⟩ − 6)] = A₀.

The area constraint is then a linear combination of normalisation and ⟨n⟩ = 6. It removes nothing, and the entropy maximum is unchanged.

*A linear rule is necessary.* The proof has three steps.

Step 1. Let p be any admissible distribution with all pₙ > 0. It is the entropy maximiser for a suitable further constraint. To see this, choose Kₙ = ln pₙ and K = Σ pₙ ln pₙ. Let r be any admissible distribution that meets this constraint. Gibbs' inequality gives

−Σ rₙ ln rₙ ≤ −Σ rₙ ln pₙ = −K = −Σ pₙ ln pₙ.

So no such r has a larger entropy than p.

Step 2. By premise (e), the area constraint must not lower this maximum. By section 3, p must then satisfy Σ pₙAₙ = A₀. Since p was arbitrary, the area constraint holds for every admissible distribution with positive entries.

Step 3. Pick one such p and a class n from 4 to 8. Add a small ε > 0 to the classes n − 1 and n + 1, and subtract 2ε from class n. Normalisation is unchanged because ε − 2ε + ε = 0. The mean is unchanged because ε(n − 1) − 2εn + ε(n + 1) = 0. For small enough ε all entries stay positive, so the new distribution also satisfies the area constraint. Subtracting the two area constraints and dividing by ε gives

Aₙ₋₁ − 2Aₙ + Aₙ₊₁ = 0 for n = 4 to 8.

Successive areas therefore differ by one common increment b, and Aₙ = A₆ + b(n − 6). Averaging with ⟨n⟩ = 6 gives A₆ = A₀. With λ = b/A₀ the result is Lewis's law:

**Aₙ = A₀[1 + λ(n − 6)].**

The argument fixes the form and leaves λ free. Positive areas for n = 3 and n = 9 require −1/3 < λ < 1/3.

**5. The distribution at fixed variance**

Lewis's law makes the area constraint redundant, so three constraints remain: normalisation, ⟨n⟩ = 6 and the value of μ₂. Write k = n − 6, which runs from −3 to 3, and consider

pₙ = exp(−βk²)/Z, with Z = 1 + 2e^(−β) + 2e^(−4β) + 2e^(−9β).

This distribution is symmetric about n = 6, so ⟨n⟩ = 6 holds. To show that it is the maximiser, let r be any admissible distribution with the same μ₂. Gibbs' inequality gives

S(r) ≤ −Σ rₙ ln pₙ = ln Z + βμ₂ = S(p).

The parameter β follows from the variance,

μ₂ = −d ln Z/dβ = (2e^(−β) + 8e^(−4β) + 18e^(−9β))/Z.

A second derivative gives dμ₂/dβ = −(⟨k⁴⟩ − μ₂²). The bracket is the variance of k², which is positive, so μ₂ falls steadily as β grows. It starts at 4 for β = 0, where all seven classes are equally filled, and tends to 0 for β → ∞. Each μ₂ in premise (f) thus belongs to one β > 0.

The fraction of six-sided cells is p₆ = 1/Z. It rises steadily from 1/7 to 1 as β grows from 0 to infinity. Hence μ₂ is a function of p₆ alone. Two approximate forms of this function, one for p₆ close to 1 and one for intermediate p₆, make up Lemaître's law.

**6. Large p₆**

Since 1 − p₆ is the sum of pₙ over all k ≠ 0,

μ₂ − (1 − p₆) = Σ (k² − 1)pₙ, summed over k ≠ 0.

No term on the right is negative, so μ₂ ≥ 1 − p₆. The terms with k = ±1 vanish. Setting q = e^(−β), the remaining ones give

μ₂ − (1 − p₆) = (6q⁴ + 16q⁹)/Z.

For p₆ → 1, q tends to 0 and 1 − p₆ tends to 2q. To leading order the difference is therefore 6q⁴ = (3/8)(1 − p₆)⁴, which vanishes faster than 1 − p₆ itself. The first branch of Lemaître's law is

**μ₂ = 1 − p₆ for p₆ close to 1.**

In this limit the cells that are not six-sided have five or seven sides, and each of them contributes 1 to the variance sum.

**7. Intermediate p₆**

At smaller β several classes are filled, and the sums can be evaluated by extending them to all integers k and then correcting for the added tail.

*The full sum.* Let Θ = Σ exp(−βk²) over all integers k. Poisson summation gives

Θ = √(π/β) [1 + 2e^(−π²/β) + 2e^(−4π²/β) + …].

Put δ = e^(−π²/β) and keep first order in δ. Then ln Θ = ½ ln(π/β) + 2δ. With dδ/dβ = (π²/β²)δ, the variance of the full distribution is

−d ln Θ/dβ = (1/(2β)) [1 − (4π²/β)δ].

The square of its central fraction is

1/Θ² = (β/π)(1 − 4δ).

The product of the two is (1/(2π)) [1 − 4(1 + π²/β)δ]. The parameter β has cancelled from the leading term.

*The tail.* The seven classes omit |k| ≥ 4. The largest omitted terms, k = ±4, add up to τ = 2e^(−16β) in Θ and to 16τ in the sum M = Σ k² exp(−βk²) over all integers. For the seven classes, to this order,

μ₂p₆² = (M − 16τ)/(Θ − τ)³ ≈ (M/Θ³)[1 − 16τ/M + 3τ/Θ].

In the correction terms the leading forms M = Θ/(2β) and Θ = √(π/β) suffice. The square bracket becomes 1 − (32β − 3)τ√(β/π).

*Together,*

2πμ₂p₆² ≈ 1 − 4(1 + π²/β)e^(−π²/β) − 2(32β − 3)√(β/π) e^(−16β).

The first correction comes from the discreteness of n and grows with β. The second comes from the limited range of n. Its logarithmic derivative, 32/(32β − 3) + 1/(2β) − 16, falls with β for β > 3/32 and is already negative at β = 0.45, so from there on this correction shrinks.

Choose the window from β = 0.45 to β = 1.15, which corresponds to p₆ from 0.379 to 0.605. Inside it each correction is at most its value at the unfavourable end, and the two together stay below 0.014. The seven-class sums themselves give 2πμ₂p₆² = 0.9934 at the lower end and 0.9928 at the upper end. The second branch of Lemaître's law is

**μ₂p₆² = 1/(2π) for intermediate p₆.**

**8. How the branches join**

The ratio of the first branch to the second is 2πp₆²(1 − p₆). Its derivative is proportional to 2p₆ − 3p₆², which vanishes at p₆ = 2/3. The ratio there has its maximum, 8π/27 = 0.931. This is below 1, so the two branches do not cross. They come closest, as a ratio, at p₆ = 2/3, which marks the changeover.

At that point the first branch gives μ₂ = 0.333, the second gives 0.358, and the seven-class distribution gives 0.348, which lies between them.

**9. Illustration: a section of polycrystalline MgO**

Consider a model section of a polycrystalline MgO layer that meets the premises of section 1. Its assumed parameters are 500 grains in the periodic section, 200 of them six-sided, a mean grain area A₀ = 400 nm² and a Lewis slope λ = 0.2. The results below belong to this model.

*Variance.* The six-sided fraction is p₆ = 0.40, inside the window of section 7. The second branch gives

μ₂ = 1/(2πp₆²) = 0.995.

For comparison, solving Z = 1/p₆ gives β = 0.502, and the seven-class sums then give μ₂ = 0.991. The two values agree within one percent. The expression 1 − p₆ = 0.60 is a lower bound here, in line with section 6.

*Classes.* The fractions follow from pₙ = p₆ exp(−βk²) and the areas from Lewis's law. The expected number of grains in a class is its fraction times 500.

n = 3: fraction 0.00435, expected grains 2.17, mean area 160 nm²
n = 4: fraction 0.0536, expected grains 26.8, mean area 240 nm²
n = 5: fraction 0.242, expected grains 121, mean area 320 nm²
n = 6: fraction 0.400, expected grains 200, mean area 400 nm²
n = 7: fraction 0.242, expected grains 121, mean area 480 nm²
n = 8: fraction 0.0536, expected grains 26.8, mean area 560 nm²
n = 9: fraction 0.00435, expected grains 2.17, mean area 640 nm²

*Area balance.* Weighting the areas with the fractions returns Σ pₙAₙ = 400 nm², as the area constraint requires. Grains with fewer than six sides make up a fraction 0.300 of the grains but cover a fraction 0.228 of the section. The area share is the smaller one because λ is positive.